\section*{Ferroelectric tunneling electroresistance from unequal screening in the two electrodes}

\section{A case that can be seen through}

Let a ferroelectric film of thickness $d$ lie between two shorted metals. The left metal screens perfectly. In the right metal the screening charge sits at a small effective depth $\ell$. Atomic units are used in the algebra, so the electron has charge $-1$ and potential energy $U=-\phi$ in the potential $\phi$.

If the polarization $P$ points to the right, bound charge $+P$ per area appears at the right face. For a thick film the right metal compensates it almost fully with charge $-P$, displaced by $\ell$. These two sheets form a capacitor with potential difference $4\pi P\ell$. The right edge of the barrier is therefore lowered by $4\pi P\ell$, while the left edge stays put. The barrier is linear between its edges, so its mean falls by half of this, $2\pi P\ell$. Reversing $P$ raises the mean by the same amount, and the two states differ by $4\pi P\ell$. Tunneling depends exponentially on the barrier, so a modest difference can change the resistance strongly.

With two imperfect metals the shifts at the two edges have opposite signs, and half the difference of their magnitudes survives in the mean. A film of finite thickness is also incompletely compensated.

\section{Assumptions and theorem}

The film occupies $0<z<d$, and $P$ is positive when it points toward electrode 2, at $z>d$. Its magnitude is given and is the same in both states. The film has background dielectric constant $\varepsilon_b$, which excludes the response already contained in $P$. Electrode $i$ has Thomas--Fermi length $\lambda_i$ and lattice dielectric constant $\varepsilon_i$. Screening is linear. Define
\begin{equation}
\ell_i=\frac{\lambda_i}{\varepsilon_i},\qquad L=\ell_1+\ell_2 .
\end{equation}
Energies are measured from the common Fermi level. At $P=0$ the barrier edges are $\Phi_1$ and $\Phi_2$, with mean $\bar\Phi$; any built-in field due to different work functions is contained in them. Electrons have one isotropic mass $m$ throughout, transverse momentum is conserved, and the barrier stays above the Fermi level in both states.

\paragraph{Theorem.} (a) In this linear model, reversal of $P$ changes the mean barrier by
\begin{equation}
\Delta U\equiv\bar U(-P)-\bar U(+P)
=\frac{4\pi Pd(\ell_2-\ell_1)}{d+\varepsilon_bL}. \label{shift}
\end{equation}
(b) Let $\Phi_1=\Phi_2$. At zero temperature and small bias, for a thick barrier and to leading order in its slope, the semiclassical conductance per area is
\begin{equation}
G_\pm=\frac{\kappa_\pm}{4\pi^2d}e^{-2\kappa_\pm d},\qquad
\kappa_\pm=\sqrt{2m\bar U(\pm P)} . \label{closed}
\end{equation}
For $\ell_2>\ell_1$ the low-resistance state has $P$ pointing to electrode 2, and the electroresistance is $\mathrm{TER}=G_+/G_--1$.

What matters is the inequality of $\lambda/\varepsilon$. Two electrodes with different $\lambda$ but equal $\lambda/\varepsilon$ give no change of the mean.

\section{Lemma 1: potentials at the interfaces}

Let $D=P+\varepsilon_bE/(4\pi)$ in the film, where $E$ is the field. With this normalization $D$ is the screening charge per area on electrode 1, and $-D$ is that on electrode 2. The part of the potential that depends on $P$ satisfies
\begin{equation}
\phi(0)=-4\pi D\ell_1,\quad \phi(d)=4\pi D\ell_2,\quad
D=\frac{Pd}{d+\varepsilon_bL}. \label{D}
\end{equation}

\paragraph{Proof.} Let $N$ be the electrode's density of states per volume and energy at the Fermi level. A positive potential lowers the electron energy and draws in $N\phi$ extra electrons per volume, whose charge density is $-N\phi$. Poisson's equation $-\varepsilon\phi''=4\pi(-N\phi)$ becomes
\begin{equation}
\phi''=\frac{\phi}{\lambda^2},\qquad \lambda^2=\frac{\varepsilon}{4\pi N}.
\end{equation}
The solutions that vanish deep in the metals are $\phi(0)e^{z/\lambda_1}$ on the left and $\phi(d)e^{-(z-d)/\lambda_2}$ on the right. With $E=-\phi'$, the fields just inside the metals are $-\phi(0)/\lambda_1$ and $+\phi(d)/\lambda_2$. There is no additional sheet of free charge at the interfaces, so $D$ is continuous:
\begin{equation}
-\frac{\varepsilon_1\phi(0)}{4\pi\lambda_1}=D,\qquad
\frac{\varepsilon_2\phi(d)}{4\pi\lambda_2}=D.
\end{equation}
This gives the two interface potentials.

The film carries no free charge, so $D$ and $E=4\pi(D-P)/\varepsilon_b$ are uniform in it. Because the electrodes are shorted, $\phi$ vanishes deep in both, and the drop across the film must match the interface potentials, $\phi(d)-\phi(0)=-Ed$. Hence
\begin{align}
4\pi DL&=\frac{4\pi(P-D)d}{\varepsilon_b},\\
D(\varepsilon_bL+d)&=Pd,
\end{align}
which is the stated $D$. The equations are linear, so the built-in potential simply adds to this solution. $\square$

The same equations give the depolarizing field
\begin{equation}
E=-\frac{4\pi DL}{d}, \label{dep}
\end{equation}
which opposes $P$. It vanishes for perfect screening, $L=0$.

\section{Proof of part (a) and its limits}

Since $U=-\phi$, the barrier edges in the state $+P$ are
\begin{equation}
U(0)=\Phi_1+4\pi D\ell_1,\qquad U(d)=\Phi_2-4\pi D\ell_2 . \label{edges}
\end{equation}
The $P$-dependent part is linear in $z$, so its mean is half the sum of its edge values:
\begin{equation}
\bar U(+P)=\bar\Phi-2\pi D(\ell_2-\ell_1).
\end{equation}
Reversing $P$ reverses $D$, so $\bar U(-P)=\bar\Phi+2\pi D(\ell_2-\ell_1)$. Subtraction gives $\Delta U=4\pi D(\ell_2-\ell_1)$, and inserting $D$ gives (\ref{shift}). $\square$

For $d\gg\varepsilon_bL$ the compensation is nearly complete and $\Delta U\to4\pi P(\ell_2-\ell_1)$, independent of thickness. With $\ell_1=0$ this is the opening case. In the opposite limit, $d\ll\varepsilon_bL$,
\begin{equation}
\Delta U\to\frac{4\pi Pd}{\varepsilon_b}\,\frac{\ell_2-\ell_1}{\ell_2+\ell_1},
\end{equation}
which vanishes linearly with $d$ at fixed $P$. The second limit is formal for a real ferroelectric, because a thin film may not hold its polarization, as Lemma 4 shows.

The model also fails if an edge in (\ref{edges}) drops below the Fermi level. Electrons would then enter the film, contrary to the assumption of no free charge there. For equal edges and $\ell_2>\ell_1$ the model therefore requires $4\pi D\ell_2<\bar\Phi$.

\section{Lemma 2: conductance of a thick barrier}

Let $\kappa(z)=\sqrt{2mU(z)}$. At zero temperature the semiclassical conductance per area, to leading order for a thick barrier, is
\begin{equation}
G=\frac{e^{-S_0}}{4\pi^2\tau},\quad
S_0=2\int_0^d\kappa\,dz,\quad \tau=\int_0^d\frac{dz}{\kappa}. \label{wkb}
\end{equation}

\paragraph{Proof.} Each transverse mode contributes $1/\pi$ times its transmission; this is $2e^2/h$ in atomic units, spin included. The transmission $T$ depends on the energy of normal motion, $E_z=\mathcal E-k^2/(2m)$, where $\mathcal E$ is the total energy and $k$ the transverse wave number. With the Fermi function $f$,
\begin{equation}
G=\frac1\pi\int\!\frac{d^2k}{(2\pi)^2}\int\! d\mathcal E\,(-f'(\mathcal E))\,T(E_z).
\end{equation}
Put $\epsilon=k^2/(2m)$, so that $d^2k=2\pi m\,d\epsilon$. At fixed $E_z=\mathcal E-\epsilon$, the integral of $-f'$ over all $\mathcal E>E_z$ is $f(E_z)$. Therefore
\begin{equation}
G=\frac{m}{2\pi^2}\int T(E_z)f(E_z)\,dE_z . \label{energyint}
\end{equation}
The semiclassical transmission is $T=e^{-S}$ with $S(E_z)=2\int\sqrt{2m(U-E_z)}\,dz$. Near the Fermi level, $dS/dE_z=-2m\int dz/\kappa=-2m\tau$. At zero temperature only $E_z<0$ contributes, and
\begin{equation}
\int_{-\infty}^0e^{-S_0+2m\tau E_z}dE_z=\frac{e^{-S_0}}{2m\tau}.
\end{equation}
Multiplication by $m/(2\pi^2)$ gives (\ref{wkb}). Linearizing $S$ is justified when the contributing energies, of order $1/(2m\tau)$, are small compared with the barrier, that is, when $\kappa d\gg1$. $\square$

\section{Lemma 3: what the slope does}

Let a linear barrier have mean $\bar U$ and end-to-end difference $w=U(d)-U(0)$, and let $\kappa=\sqrt{2m\bar U}$ now denote the value at the mean. To second order in $w/\bar U$,
\begin{equation}
\ln G=\ln\frac{\kappa}{4\pi^2d}-2\kappa d+\frac{(2\kappa d-3)w^2}{96\bar U^2}. \label{slope}
\end{equation}

\paragraph{Proof.} Write $U=\bar U+s$. The deviation $s$ is uniformly distributed between $-w/2$ and $w/2$, so $\langle s\rangle=0$ and $\langle s^2\rangle=w^2/12$. Expanding the two powers that occur,
\begin{align}
\langle U^{1/2}\rangle&=\bar U^{1/2}\left(1-\frac{\langle s^2\rangle}{8\bar U^2}\right)
=\bar U^{1/2}\left(1-\frac{w^2}{96\bar U^2}\right),\\
\langle U^{-1/2}\rangle&=\bar U^{-1/2}\left(1+\frac{3\langle s^2\rangle}{8\bar U^2}\right)
=\bar U^{-1/2}\left(1+\frac{w^2}{32\bar U^2}\right).
\end{align}
Hence $S_0=2\kappa d[1-w^2/(96\bar U^2)]$ and $\tau=(d/\kappa)[1+w^2/(32\bar U^2)]$. Inserting these in $\ln G=-S_0-\ln(4\pi^2\tau)$ gives (\ref{slope}). $\square$

\section{Proof of part (b)}

Set $W=4\pi DL$. For equal edges, (\ref{edges}) gives $w=-W$ in the state $+P$ and $w=+W$ in the state $-P$. The slopes differ in sign but $w^2$ does not, and there is no term linear in $w$. At leading order only the mean height distinguishes the states, and dropping the last term of (\ref{slope}) gives (\ref{closed}). In the regime $\kappa d\gg1$ the conductance falls with rising mean height, so for $\ell_2>\ell_1$ the state $+P$ conducts better. $\square$

The ratio follows from $\bar U(\pm P)=\bar\Phi\mp\Delta U/2$:
\begin{equation}
\ln\frac{G_+}{G_-}=2(\kappa_--\kappa_+)d+\frac12\ln\frac{\bar U(+P)}{\bar U(-P)}. \label{ratio}
\end{equation}
For small $\Delta U$, the difference of square roots is $\Delta U/(2\sqrt{\bar\Phi})$, and the logarithm is $-\Delta U/\bar\Phi$. With $\bar\kappa=\sqrt{2m\bar\Phi}$,
\begin{equation}
\ln\frac{G_+}{G_-}\simeq\left(\bar\kappa d-\frac12\right)\frac{\Delta U}{\bar\Phi}. \label{small}
\end{equation}
The factor $\bar\kappa d$ is the lever that turns a small relative change of barrier into a large change of resistance. It also lowers both conductances, so a thicker film buys contrast at the price of current.

\section{Remark: equal screening is not enough for cancellation}

Let $\ell_1=\ell_2$ but $\Phi_2-\Phi_1=\delta\ne0$. The mean barrier no longer changes, but $w_\pm=\delta\mp W$, and $w_-^2-w_+^2=4\delta W$. Equation (\ref{slope}) then gives
\begin{equation}
\ln\frac{G_-}{G_+}\simeq\left(\bar\kappa d-\frac32\right)\frac{\delta W}{12\bar\Phi^2}. \label{unequal}
\end{equation}
In the semiclassical conductance this effect is of second order in the energies $\delta$ and $W$, whereas (\ref{small}) is of first order in $\Delta U$. That conductance omits the matching of wave functions at the interfaces. With two different electrodes, the matching can leave a small electroresistance even for $\ell_1=\ell_2$ and $\delta=0$.

Exact cancellation at zero bias follows if the whole junction at $P=0$ is mirror symmetric. Reversing $P$ then reflects the potential, and reciprocity makes the transmission from left to right equal to that from right to left.

\section{Lemma 4: can the film hold its polarization?}

Suppose the uniform film has the zero-field Landau energy density $F=-aP^2/2+aP^4/(4P_s^2)$ with minimum at $P_s$. Let $\chi$ be its susceptibility there, defined by $\delta P=\chi E/(4\pi)$. A nonzero $P$ is in equilibrium between shorted electrodes if
\begin{equation}
\chi=\left(1-\frac{P^2}{P_s^2}\right)\frac{d+\varepsilon_bL}{2L}. \label{chi}
\end{equation}

\paragraph{Proof.} Charging an electrode to $D$ against the potential $4\pi Q\ell$ costs $\int_0^D4\pi Q\ell\,dQ=2\pi D^2\ell$. The field energy in the film is $d\,\varepsilon_bE^2/(8\pi)=2\pi d(D-P)^2/\varepsilon_b$. The total energy per area is
\begin{equation}
dF(P)+\frac{2\pi d(D-P)^2}{\varepsilon_b}+2\pi D^2L .
\end{equation}
Its minimum over $D$ requires $d(D-P)/\varepsilon_b+DL=0$, which reproduces (\ref{D}) by an independent route. There $D-P=-\varepsilon_bLP/(d+\varepsilon_bL)$, and the electrostatic terms add up to
\begin{equation}
\frac{2\pi P^2(d\varepsilon_bL^2+d^2L)}{(d+\varepsilon_bL)^2}=\frac{2\pi P^2Ld}{d+\varepsilon_bL}.
\end{equation}
Setting the derivative with respect to $P$ to zero and dividing by $Pd$ gives
\begin{equation}
a\left(1-\frac{P^2}{P_s^2}\right)=\frac{4\pi L}{d+\varepsilon_bL}.
\end{equation}
Since $F''(P_s)=2a$, the susceptibility is $\chi=4\pi/(2a)=2\pi/a$, and (\ref{chi}) follows. $\square$

Letting $P\to0$ at fixed $\chi$ gives the critical thickness $d_c=(2\chi-\varepsilon_b)L$, below which a uniform polarization is lost. The lemma does not address break-up into domains.

\section{Worked example}

The parameters are round values in the rough regime of a strained BaTiO$_3$ film between a good metal and a conducting oxide that screens less well: $d=3.0$ nm (30 angstrom), $P=10$ $\mu$C/cm$^2$, $\varepsilon_b=10$, $\bar\Phi=0.60$ eV with equal edges, and the free-electron mass. The metal has $\lambda_1=0.05$ nm and $\varepsilon_1=4$; the oxide has $\lambda_2=0.30$ nm and $\varepsilon_2=10$. Thus $\ell_1=0.0125$ nm, $\ell_2=0.0300$ nm and $L=0.0425$ nm.

The compensated fraction is $D/P=3/(3+10\times0.0425)=0.876$, so $D=8.76$ $\mu$C/cm$^2$. In practical units $4\pi D$ becomes $D/\varepsilon_0=9.89$ V/nm, where $\varepsilon_0$ is the vacuum permittivity. The edge shifts for $+P$ are $9.89\times0.0125=0.124$ eV upward at the metal and $9.89\times0.0300=0.297$ eV downward at the oxide. Hence
\begin{equation}
\Delta U=0.297-0.124=0.173\ \text{eV}.
\end{equation}
A numerical solution of the linear Poisson problem on a grid, with these parameters, also gives 0.173 eV. The mean barriers are 0.513 eV for $+P$ and 0.687 eV for $-P$. The lowest edge is 0.303 eV, so the barrier stays above the Fermi level.

The decay constants are $\kappa_+=3.671$ and $\kappa_-=4.245$ nm$^{-1}$. Equation (\ref{ratio}) gives
\begin{equation}
\ln\frac{G_+}{G_-}=2(0.574)(3.0)+\frac12\ln\frac{0.513}{0.687}=3.44-0.145=3.30,
\end{equation}
so $\mathrm{TER}=e^{3.30}-1\approx26$, or 2600 percent. The small-shift formula (\ref{small}) gives 3.29 for the logarithm. The resistance--area products are 4.9 and 132 $\Omega\,$cm$^2$. In this closed form a junction of 1 $\mu$m$^2$ has about $5\times10^8$ and $1.3\times10^{10}$ $\Omega$. These absolute values are far less certain than their ratio: the image force, considered below, lowers both by about two orders of magnitude.

The semiclassical energy integral (\ref{energyint}) with the sloping barriers gives 3.35 and a TER of 27.6. Most of the difference from 3.30 is the slope term of (\ref{slope}). With $W=0.42$ eV it is 0.133 for $+P$ and 0.088 for $-P$, which adds 0.045 to the logarithm.

A wave-function calculation at the Fermi level tests the exponent. When the film grows from 6 to 12 nm with the barrier edges held fixed, the logarithm of the transmission ratio grows by 7.00; the mean-height exponent alone predicts 6.89.

For equal $\ell$ with the same $L$ and an edge difference of 0.10 eV, the energy integral gives $\ln(G_-/G_+)=0.108$, against 0.101 from (\ref{unequal}). Within the semiclassical model this is some thirty times smaller than the main effect. Wave matching at the interfaces, which the model omits, changes this logarithm by a comparable amount, so the example does not settle even its sign for a real junction. In a 4 nm film with the same $P$ and $\bar\Phi$, $\Delta U$ rises only to 0.179 eV, but the closed-form TER rises to about 98, mainly through the larger $\bar\kappa d$. Holding $P$ fixed is a formal comparison: for the Landau well used below, (\ref{chi}) gives about 19 $\mu$C/cm$^2$ at 4 nm, which brings the lowest edge down to about 0.02 eV, at the limit of the model.

\section{The model beside a real junction}

The neglected effects are sized one at a time. Unless stated otherwise, the reference is the TER of 27.6 from the energy integral.

Nonlinear Thomas--Fermi screening, with Fermi energies of 5 eV in the metal and 2 eV in the oxide, leaves the TER at 27.5. These energies are chosen independently of the screening lengths, not derived from them with the free-electron mass. Wave matching at the interfaces and the screening tails in the same electrodes lower it to 23. The image force, with optical dielectric constant 5, lowers the barrier by 0.067 eV at mid-film and raises the semiclassical TER to 41. This rise is not robust: with wave matching, and the image well cut off 2 eV below the Fermi level, the image force moves the TER only from 23 to about 24. A tunneling mass of half the electron mass reduces the closed-form value from 26 to 8.9. The exponent therefore makes the poorly known barrier mass a leading uncertainty.

In the semiclassical energy integral, raising the temperature to 300 K with all parameters fixed raises the TER to 42. The conductance grows by a factor 2.4 for $+P$ but only 1.6 for $-P$. Part of the reason is visible in Lemma 2: the sensitivity to energy, $2m\tau\simeq\kappa d/\bar U\propto\bar U^{-1/2}$, is larger for the lower barrier. The rest comes from electrons well above the Fermi level, because the sensitivity grows further as their energy approaches the lowest barrier edge. There the semiclassical transmission, which omits reflection at the interfaces, is least reliable, and for sharp interfaces it overstates the rise of the TER: with wave matching the TER rises only from 23 to about 29. Passage above the barrier top carries only about 0.05 percent of the $+P$ conductance, so the gain is thermally assisted tunneling.

The same sensitivity limits the bias. The scale is $\bar\Phi/(\bar\kappa d)=0.05$ V. In the semiclassical model at zero temperature, the ratio of current to voltage departs from its zero-bias value by less than 10 percent at $\pm0.05$ V. At $\pm0.3$ V it has grown by a factor of 2 to 5, and the TER depends on the sign of the bias (about 63 or 28), so a reading at a few tenths of a volt lies outside the theorem.

The depolarizing field is 1.4 MV/cm. This is comparable in order of magnitude with the fields at which thin oxide films break down, roughly a few MV/cm, and a writing voltage adds its own field. Holding $P$ is also demanding. For a well with $P_s=35$ $\mu$C/cm$^2$, a rough value for a strained film, (\ref{chi}) requires $\chi=37$, and the critical thickness is then 2.7 nm. Choosing $P$ far below $P_s$ thus places the 3 nm film close to losing its uniform polarization, where $P$ varies steeply with thickness: for this well $P$ is 8.1 $\mu$C/cm$^2$ at 2.9 nm and 12.7 $\mu$C/cm$^2$ at 3.2 nm, and the semiclassical TER is about 12 and 105.

Real junctions can also break the assumption that reversal changes nothing but the sign of $P$. Different interface terminations, charged defects or a preferred polarization direction can make $|P|$ or the edges $\Phi_i$ differ between the states. The size of that change is not computed here. The value near 26 is therefore an estimate within the model: at fixed $P$ the single corrections above move it between about 9 and 42, the upper values being semiclassical ones that wave matching reduces to below 30, and their full combination has not been evaluated. At fixed $P$ and $\ell_1$, a larger $\ell_2$ raises the contrast as long as the barrier stays above the Fermi level. In a real film a larger $\ell_2$ also increases $L$, which reduces $P$ according to (\ref{chi}), so the contrast can fall well before the polarization is lost. The main values quoted here can be compared with the numerical output below.

\section*{Computed values}
\begin{verbatim}
INPUT thickness: 3.00 nm = 30.0 angstrom
polarization P: 10.0 uC/cm2
background dielectric constant: 10.0
metal: lambda1 0.050 nm, eps1 4.0
oxide: lambda2 0.300 nm, eps2 10.0
barrier at P=0: 0.600 eV; mass 1 electron mass
Fermi energies 1, 2: 5.0, 2.0 eV
optical dielectric constant: 5.0
RESULT l1, l2: 0.0125, 0.0300 nm
l2 - l1: 0.0175 nm = 0.175 angstrom
screening charge D: 8.759 uC/cm2; D/P 0.8759
depolarizing field: -1.401 MV/cm
edge shifts for +P: +0.1237, -0.2968 eV
edges for +P: 0.7237, 0.3032 eV
edges for -P: 0.4763, 0.8968 eV
mean barrier +P, -P: 0.5134, 0.6866 eV
change of mean barrier dU: 0.1731 eV
same from Poisson grid: 0.1732 eV
k for +P, -P: 3.671, 4.245 1/nm
k d at P=0: 11.905
resistance-area +P: 4.876e+00 ohm cm2
resistance-area -P: 1.321e+02 ohm cm2
ln(G+/G-): closed 3.299, small-dU 3.291
ln(G+/G-): WKB energy integral 3.354
TER closed form: 26.08 = 2608 percent
TER WKB energy integral: 27.61
4 nm film, same P: dU 0.1787 eV, TER 97.5
SLOPE CASE equal l, edge difference: 0.10 eV
ln(G-/G+): integral 0.1077, formula 0.1013
WAVE TEST growth of ln ratio, 6 to 12 nm: 7.003
mean-height exponent for it: 6.888
NEGLECTED nonlinear screening: dU 0.1733 eV, TER 27.47
electrode matching and tails: TER 23.32
image force: TER 41.11
image energy at mid-film: -0.0665 eV
temperature 300 K: TER 42.17
conductance gain at that T, +P, -P: 2.362, 1.565
share above barrier top, +P: 5.01e-04
mass 0.5 electron mass: TER 8.88
bias must be well below: 0.0504 V
Landau well polarization: 35.0 uC/cm2
susceptibility needed to hold P: 37.0
critical thickness of that film: 2.72 nm
\end{verbatim}
